# Steady Barrier-Film Thickness in the Point Defect Model

## 1. Definitions and conventions

A metal held at potential $V$ carries a barrier oxide MO$_{\chi/2}$ of thickness $L$, in contact with an aqueous solution. The metal has charge number $\chi$ in the oxide and $\delta$ after dissolution. The coordinate $x$ runs outward from the metal/film interface ($x=0$) to the film/solution interface ($x=L$), and a positive field $E$ points outward.

The applied potential is divided into three drops,

$$V=\phi_i+EL+\phi_o, \tag{1}$$

where $\phi_i$ is the drop at the metal/film interface and $\phi_o$ the drop at the film/solution interface. Constants belonging to the reference electrode are absorbed in the parameters $\phi_0$ and $i_f$ below, so the zeros of the interfacial drops are conventional.

Reaction fluxes $J$, in moles of cations per area and time, are expressed as lattice-equivalent currents $i=\chi FJ$. Here $F$ is the Faraday constant, $R$ the gas constant and $T$ the temperature. These currents need not equal the measured current, as Section 2 explains.

The model assumes the following.

- The field $E$ is uniform and independent of $V$ and $L$. This is a postulate, which Section 7 examines.
- The outer drop is linear in potential and pH: $\phi_o=\alpha V+\beta(\mathrm{pH}-7)+\phi_0$, with $0<\alpha<1$.
- Film formation is irreversible, and its rate does not depend on the vacancy concentration.
- Dissolution does not depend on $L$.
- Temperature and solution composition are fixed while $V$ is varied.

## 2. Which reactions change the thickness

Let m be a metal atom, M$_\mathrm{M}$ a lattice cation, V$_\mathrm{M}$ a cation vacancy, M$_i$ an interstitial cation, V$_\mathrm{O}$ an oxygen vacancy and O$_\mathrm{O}$ a lattice oxygen. The defects V$_\mathrm{M}$, M$_i$ and V$_\mathrm{O}$ have effective charges $-\chi$, $+\chi$ and $+2$. Vacancies left in the metal are not tracked. At the metal/film interface,

1. m + V$_\mathrm{M}$ → M$_\mathrm{M}$ + $\chi$e
2. m → M$_i$ + $\chi$e
3. m → M$_\mathrm{M}$ + $(\chi/2)$V$_\mathrm{O}$ + $\chi$e

and at the film/solution interface,

4. M$_\mathrm{M}$ → M$^{\delta+}$ + V$_\mathrm{M}$ + $(\delta-\chi)$e
5. M$_i$ → M$^{\delta+}$ + $(\delta-\chi)$e
6. V$_\mathrm{O}$ + H$_2$O → O$_\mathrm{O}$ + 2H$^+$
7. M$_\mathrm{M}$ + $(\chi/2)$O$_\mathrm{O}$ + $\chi$H$^+$ → M$^{\delta+}$ + $(\chi/2)$H$_2$O + $(\delta-\chi)$e

A vacancy is still a lattice site. Reactions 1, 4 and 6 therefore change only the occupation of existing sites, while reactions 2 and 5 involve no regular lattice site. Reaction 3 creates one cation site and $\chi/2$ anion sites; reaction 7 removes the same set. With $\Omega$ the oxide volume per mole of cations,

$$\frac{dL}{dt}=\Omega(J_f-J_d), \tag{2}$$

where $J_f$ and $J_d$ are the fluxes of reactions 3 and 7.

At steady state these two reactions deliver an electronic current $\chi FJ_f+(\delta-\chi)FJ_d=\delta FJ_d$. The other metal-oxidizing reactions add to the measured current without entering equation (2). A measured passive current should therefore not be inserted as the film dissolution current unless those contributions are known to be small. Even then, the measured current $\delta FJ_d$ must be multiplied by $\chi/\delta$ to give the lattice-equivalent dissolution current.

## 3. Rates and steady thickness

Equation (1) gives the potential that drives formation:

$$\phi_i=V-\phi_o-EL=(1-\alpha)V-\beta(\mathrm{pH}-7)-\phi_0-EL. \tag{3}$$

A thicker film takes a larger share of the applied potential and leaves less for reaction 3. With transfer coefficient $\alpha_f$,

$$i_+=i_f e^{a\phi_i},\qquad a=\frac{\alpha_f\chi F}{RT}. \tag{4}$$

The dissolution reaction transfers $\delta-\chi$ electrons and has order $n$ in H$^+$. With transfer coefficient $\alpha_d$,

$$i_-=i_d\,10^{-n(\mathrm{pH}-7)}e^{ra\phi_o},\qquad
r=\frac{\alpha_d(\delta-\chi)}{\alpha_f\chi}. \tag{5}$$

The definition of $r$ makes $ra=\alpha_d(\delta-\chi)F/RT$, as required for this reaction. At steady state $i_+=i_-$. Taking logarithms,

$$\ln i_f+a(V-\phi_o-EL)
=\ln i_d-n\ln(10)(\mathrm{pH}-7)+ra\phi_o.$$

Dividing by $a$ and isolating $EL$ gives

$$L_{ss}=\frac1E\left[V-(1+r)\phi_o-\frac1a\ln\frac{i_d}{i_f}
+\frac{n\ln10}{a}(\mathrm{pH}-7)\right]. \tag{6}$$

Since $\partial\phi_o/\partial V=\alpha$ and $\partial\phi_o/\partial\mathrm{pH}=\beta$,

$$\frac{\partial L_{ss}}{\partial V}=\frac{1-\alpha(1+r)}{E},\qquad
\frac{\partial L_{ss}}{\partial\mathrm{pH}}
=\frac{-(1+r)\beta+n\ln(10)/a}{E}. \tag{7}$$

The thickness rises with potential if $\alpha(1+r)<1$. If the cation keeps its charge on dissolving, then $\delta=\chi$, $r=0$ and the slope is $(1-\alpha)/E$. In that case the rate constants and the temperature move the line but do not change its slope, provided $\alpha$ and $E$ are held fixed.

For $r=0$ and pH 7, setting $L_{ss}=0$ gives the starting potential

$$V_s=\frac{\phi_0+a^{-1}\ln(i_d/i_f)}{1-\alpha}. \tag{8}$$

Below $V_s$, dissolution exceeds formation even at $L=0$. An implementation should then return zero thickness, not the negative value of equation (6). Just above $V_s$ the predicted thickness is less than an atomic layer, where a continuum film is not a reliable description.

## 4. Why vacancy transport does not set the thickness

Formation injects oxygen vacancies at the flux $J_V=(\chi/2)J_f$. In a uniform field, a vacancy of charge $+2$ and diffusivity $D$ obeys

$$J_V=-D\frac{dc}{dx}+2KDc,\qquad K=\frac{FE}{RT}. \tag{9}$$

At steady state $J_V$ is constant. A particular solution is $c=J_V/(2KD)$, and the homogeneous solution is $B e^{2Kx}$. Reaction 6 removes vacancies at the rate $k\,c(L)$, so $c(L)=J_V/k$. This condition fixes $B$:

$$c(x)=\frac{J_V}{2KD}+\left(\frac{J_V}{k}-\frac{J_V}{2KD}\right)e^{2K(x-L)}. \tag{10}$$

The concentration lies between two positive values, $J_V/(2KD)$ and $J_V/k$, for every positive $J_V$. A smaller $D$ raises the plateau $J_V/(2KD)$ until the same flux passes, while $c(L)=J_V/k$ is unchanged. Thus neither $D$ nor $k$ enters equation (6).

This conclusion relies on the assumed irreversible formation step and on a field unaffected by the vacancies. Equation (9) uses linear drift, which requires $Kd\ll1$ for a jump length $d$. At fields of several MV/cm this fails, and simple thermally activated hopping makes the drift faster by the factor $\sinh(Kd)/(Kd)$. The plateau concentration is then lower, but the imposed flux, and hence equation (6), is unchanged. Equation (9) also neglects lattice motion relative to vacancy drift. In the example below, the ratio of these speeds is $2.2\times10^{-4}$ for trivalent dissolution. It grows in proportion to the dissolution rate.

## 5. Stability and approach to steady state

Let $V$ and pH be constant after a potential step. Then $J_d$ is constant, and $v=\Omega J_d$ is the speed at which dissolution removes the film. Equation (4) makes formation proportional to $e^{-bL}$, with $b=aE$. Because formation equals dissolution at $L_{ss}$,

$$\frac{dL}{dt}=v\left[e^{-b(L-L_{ss})}-1\right]. \tag{11}$$

The right side is positive for a film that is too thin and negative for one that is too thick, so the steady state is stable. Let $y=e^{b(L-L_{ss})}$. Then

$$\frac{dy}{dt}=by\frac{dL}{dt}=bv\,y\left(\frac1y-1\right)=bv(1-y).$$

Its solution is $y=1+(y_0-1)e^{-bvt}$. Taking the logarithm, with $L_0$ the initial thickness,

$$L(t)=L_{ss}+\frac1b\ln\left\{1+\left[e^{b(L_0-L_{ss})}-1\right]e^{-t/\tau}\right\},
\qquad \tau=\frac1{bv}. \tag{12}$$

Close to steady state, $\ln(1+z)\approx z$ and the deviation decays exponentially with time constant $\tau$. Far above it, the exponential in equation (11) is negligible and the film thins at nearly constant speed $v$. Far below it, formation is exponentially faster than dissolution. Upward and downward steps therefore settle in different times.

## 6. Where the straight line ends

For any dissolution law independent of $L$, the rate balance is $a(V-\phi_o-EL_{ss})=\ln(i_-/i_f)$. Differentiation with respect to $V$ gives

$$\frac{dL_{ss}}{dV}=\frac1E\left[1-\alpha-\frac1a\frac{d\ln i_-}{dV}\right]. \tag{13}$$

The law is linear over a range of potential if and only if $\ln i_-$ is linear in $V$ over that range.

Suppose a route with $\delta=\chi$ runs in parallel with an oxidative route with $\delta>\chi$. At pH 7,

$$i_-=i_d+i_{ox}e^{ra\phi_o}.$$

Only the second term depends on $V$. Its derivative is $\alpha ra$ times itself, so $d\ln i_-/dV=\alpha raw$, where $w$ is the fraction of dissolution carried by the oxidative route. Equation (13) becomes

$$\frac{dL_{ss}}{dV}=\frac{1-\alpha-\alpha rw}{E}. \tag{14}$$

The fraction $w$ rises with $V$. If $\alpha r>1-\alpha$, the slope changes from positive to negative and, provided $L_{ss}$ is positive there, the thickness has a maximum at

$$w_m=\frac{1-\alpha}{\alpha r}. \tag{15}$$

If $\alpha r<1-\alpha$, the slope falls but stays positive.

The potential of the maximum follows from the ratio of the two routes, $(i_{ox}/i_d)e^{ra\phi_o}=w_m/(1-w_m)$:

$$V_m=\frac1\alpha\left\{\frac1{ra}\ln\left[\frac{w_m}{1-w_m}\frac{i_d}{i_{ox}}\right]-\phi_0\right\}. \tag{16}$$

For two routes the thickness should be computed from the total rate, $L_{ss}=[V-\phi_o-a^{-1}\ln(i_-/i_f)]/E$. Adding two separately calculated thicknesses has no basis in the rate balance.

## 7. What uncompensated vacancies do to the field

The vacancies in equation (10) are charged. If no other charge compensates them, the field cannot remain uniform. Keep the field at the metal side fixed at $E$ and neglect vacancy diffusion beside drift. The local concentration is then $c(x)=J_VRT/[2FD\,E(x)]$. For permittivity $\varepsilon_s$, Poisson's equation is

$$\frac{dE(x)}{dx}=\frac{2Fc(x)}{\varepsilon_s}=\frac{A}{E(x)},\qquad
A=\frac{J_VRT}{D\varepsilon_s}. \tag{17}$$

Multiplication by $E(x)$ and integration from $x=0$ give $E(x)^2=E^2+2Ax$. A second integration gives the film drop

$$\Delta\phi=\int_0^L\sqrt{E^2+2Ax}\,dx
=\frac{(E^2+2AL)^{3/2}-E^3}{3A}. \tag{18}$$

The interfacial rate balance still requires $\Delta\phi=V-\phi_o-\phi_i$. For dissolution independent of potential, $\phi_i$ and $A$ are constant, so the right side changes by $(1-\alpha)dV$. The left side changes by $E(L)dL$. Hence

$$\frac{dL_{ss}}{dV}=\frac{1-\alpha}{E(L_{ss})}. \tag{19}$$

For small $AL/E^2$, equation (18) becomes $\Delta\phi\approx EL+AL^2/(2E)$, which returns the straight line as $A\to0$. In the opposite limit $\Delta\phi$ is proportional to $L^{3/2}$, so the thickness grows as the two-thirds power of the film drop.

## 8. Worked example

The round parameters below lie roughly in the regime of thin chromium-rich passive films on stainless steels in near-neutral water. They are not fitted to an alloy. At 298.15 K and pH 7, take $\chi=3$, $\alpha=0.40$, $\beta=-0.010$ V, $\phi_0=-0.10$ V, $\alpha_f=0.20$, $n=0.5$ and $E=3.00$ MV/cm $=0.300$ V/nm. The current constants are $i_f=1.00$ and $i_d=0.010$ µA/cm$^2$.

Equation (4) gives $a=23.353$ V$^{-1}$. At 0.5 V the outer drop is $0.40(0.5)-0.10=0.100$ V. For trivalent dissolution, the inner drop is $\ln(0.010)/23.353=-0.197$ V. The film drop and thickness are

$$0.500-0.100+0.197=0.597\ \mathrm{V},\qquad
L_{ss}=\frac{0.597}{0.300}=1.99\ \mathrm{nm}=19.9\ \text{Å}.$$

The potential slope is $0.60/0.300=2.00$ nm/V, and the starting potential is $(-0.100-0.197)/0.60=-0.495$ V. The pH slope is $[0.010+0.5\ln(10)/23.353]/0.300=0.198$ nm per pH unit. Most of it comes from slower dissolution at lower proton activity.

**Potential steps.** With $\Omega=15.0$ cm$^3$/mol, dissolution removes 0.0187 nm/h. With $b=7.006$ nm$^{-1}$, the relaxation time is 7.65 h. A step from 0.5 to 0.7 V, with only the trivalent route included, comes within 0.01 nm of its new thickness after 20.1 h. The reverse step takes 41.0 h, because thinning cannot be faster than the dissolution speed. Measurements made sooner after a step need not lie on the steady line. These times assume the uniform field. With the uncompensated vacancy charge and linear drift of the space-charge case below, and the vacancy profile following the flux, the two steps take about 53 h and 58 h.

**Hexavalent dissolution.** Add a route with $\delta=6$, $\alpha_d=0.40$ and $i_{ox}=1.0\times10^{-8}$ µA/cm$^2$. Then $r=2.00$, and this route alone would give a slope of $-0.667$ nm/V. The maximum requires $w_m=0.60/(0.40\times2.00)=0.75$, and equation (16) places it at 1.048 V, with a thickness of 2.89 nm. The combined curve compares with the linear law as follows.

- At 0.75 V: 2.489 nm against 2.491 nm.
- At 1.00 V: 2.877 nm against 2.991 nm.
- At 1.25 V: 2.795 nm against 3.491 nm.

Within the uniform-field model, the linear law is thus adequate up to about 0.75 V for these constants, but has the wrong sign of slope at 1.25 V. These figures depend on that postulate. The vacancy flux follows the total dissolution rate, which at 1.25 V is 131 times the trivalent rate. If the vacancies are uncompensated and have the diffusivity and permittivity used below, the maximum moves to about 0.92 V and 2.37 nm for linear drift, or 0.95 V and 2.65 nm for hopping with a 0.25 nm jump. The thickness at 1.25 V falls to about 0.8 or 1.5 nm.

**Space charge.** Take $D=1.0\times10^{-17}$ cm$^2$/s and relative permittivity 12. The vacancy plateau $J_V/(2KD)$ of equation (10) is $1.34\times10^{19}$ cm$^{-3}$. At 0.5 V the thickness falls from 1.99 to 1.79 nm, about 10% of the uniform-field value, and the field at the solution side rises to 3.65 MV/cm. The slope is 1.79 nm/V at 0 V and 1.64 nm/V at 0.5 V, instead of 2.00 nm/V throughout. At the uniform-field thickness, a diffusivity of $1.8\times10^{-18}$ cm$^2$/s would double the field across the film. All these figures use linear drift. For hopping with a jump length of 0.25 nm and the same $D$, $Kd=2.9$ and the drift at the metal side is 3.2 times faster. The thickness at 0.5 V is then 1.92 nm, a reduction of about 4%, so the linear estimate overstates the space charge. Neglecting diffusion is reasonable here if $k$ is not much smaller than $2KD=2.3\times10^{-9}$ cm/s. The boundary layer $1/(2K)$ is then only 0.043 nm thick and holds little excess charge in the continuum model. It is shorter than an atomic jump, so its profile should not be read literally. With $k=1.0\times10^{-8}$ cm/s, for example, its concentration stays below the plateau. A much smaller $k$ would accumulate vacancies at the outer interface, and equation (17) would miss their charge.

**Other limits.** At 0.5 V with trivalent dissolution, the outer field of 3.65 MV/cm is below 10 MV/cm, a rough breakdown field for good low-permittivity oxides such as SiO$_2$. This is not a bound for the whole example. At 1.25 V the outer field is 4.0 MV/cm with the trivalent route alone. With both routes and uncompensated vacancies it is about 6.3 MV/cm for hopping, and about 16 MV/cm for linear drift, which is above that breakdown field. Oxides of higher permittivity generally break down at lower fields, so the margin for this film is smaller and should be checked for the actual oxide. For a rough band gap of 3 eV, a uniform field of 3 MV/cm needs a 10 nm film to produce a drop equal to the gap. The present drop is 0.597 V, so direct band-to-band tunnelling across the film cannot justify the constant field here. Tunnelling through defect states is not treated.

At 333.15 K, with the rate constants and all other parameters held fixed, the thickness is 2.07 nm. Real rate constants also vary with temperature. Each tenfold increase in $i_d/i_f$ lowers the thickness by $\ln(10)/(aE)$, which is 0.329 nm at 298.15 K and 0.367 nm at 333.15 K.

**Comparison with real films.** A thickness of a few nanometres and a slope of order 1 nm/V are reasonable in scale for passive stainless steels. Real films can be layered, change composition with potential, contain compensating charge and fail locally in chloride solutions. Vacancy diffusivity is particularly uncertain, so the 10% space-charge correction belongs to the chosen $D$ and to linear drift, and is not a general error bar. Before equation (7) is used to set a film thickness, the film should be shown to be steady, the potential to lie below the onset of oxidative dissolution, and the slope to be constant over the intended range. The remaining computed values are in the numerical output.

## Values computed for the example and the checks

```
Temperature: 298.15 K; pH: 7
Film cation charge chi: 3
Outer-drop share alpha: 0.40
Outer-drop pH coefficient beta: -0.010 V
Outer drop at V=0, pH 7: -0.10 V
Transfer coefficients a_f, a_d: 0.20, 0.40
Dissolution order in H+: 0.5
Film field: 3.00 MV/cm
Formation constant: 1.00 uA/cm2
Trivalent dissolution: 0.010 uA/cm2
Hexavalent constant: 1.0e-08 uA/cm2
Molar volume per cation: 15.0 cm3/mol
Formation exponent a: 23.353 1/V
Thickness exponent b: 7.006 1/nm
Outer drop at 0.5 V: 0.100 V
Inner drop at 0.5 V: -0.1972 V
Film drop at 0.5 V: 0.5972 V
Steady thickness at 0.5 V: 1.991 nm = 19.91 angstrom
Trivalent potential slope: 2.000 nm/V
Trivalent pH slope: 0.198 nm per pH unit
Film starting potential: -0.495 V
V=0.00 V: linear 0.991, both routes 0.991 nm
V=0.25 V: linear 1.491, both routes 1.491 nm
V=0.50 V: linear 1.991, both routes 1.991 nm
V=0.75 V: linear 2.491, both routes 2.489 nm
V=1.00 V: linear 2.991, both routes 2.877 nm
V=1.25 V: linear 3.491, both routes 2.795 nm
Hexavalent exponent ratio r: 2.00
Hexavalent-only slope: -0.667 nm/V
Hexavalent share at maximum: 0.750
Potential of maximum: 1.048 V
Maximum thickness: 2.889 nm
Dissolution recession: 0.0187 nm/h
Relaxation time: 7.65 h
Settling margin: 0.01 nm
Settling time 0.5 to 0.7 V: 20.1 h
Settling time 0.7 to 0.5 V: 41.0 h
Vacancy diffusivity: 1.0e-17 cm2/s
Vacancy exit constant: 1.0e-08 cm/s
Vacancy plateau: 1.34e+19 1/cm3
Vacancy boundary layer: 0.0428 nm
Lattice/drift speed: 2.22e-04
Relative permittivity: 12.0
Thickness with space charge: 1.790 nm
Outer field with charge: 3.65 MV/cm
Charged slope at 0 V: 1.788 nm/V
Charged slope at 0.5 V: 1.643 nm/V
D for field doubling over linear L: 1.78e-18 cm2/s
Rough breakdown field: 10.0 MV/cm
Rough band gap: 3.0 eV
Length for film drop = gap/e: 10.0 nm
Thickness at 333.15 K, fixed constants: 2.068 nm
Shift per decade of i_d/i_f: -0.329 nm
```
